Contact central-cell correction to Wannier–Mott excitons

Result

Screening that weakens at short distance binds the S states of a Wannier–Mott exciton more strongly. If the inverse dielectric function at small wave vector q is

1/ε(q) = (1 + d²q²)/ε,

the electron–hole potential gains the contact term −(e²d²/(ε₀ε)) δ(r), and to first order in d²

ΔE(nS) = −8 Ry (d/a)²/n³,  ΔE(n, l > 0) = 0.

Conventions

SI units are used, and e > 0 is the elementary charge. ε is the relative dielectric constant at q → 0, d is a length, and r is the electron–hole separation. The bands are isotropic and parabolic with reduced mass μ. Electron–hole exchange and the frequency dependence of the screening are left out. The exciton Bohr radius and Rydberg energy are

a = 4πε₀εħ²/(μe²),  Ry = e²/(8πε₀εa) = ħ²/(2μa²).

Without the correction the potential is V_C(r) = −e²/(4πε₀εr) and the levels are E = −Ry/n², measured from the band gap. Fourier transforms follow V(r) = ∫ d³q/(2π)³ V(q) exp(iq·r).

Derivation A: Fourier space and perturbation theory

Step A1. The potential. The screened attraction between an electron and a hole is

V(q) = −e²/(ε₀ε(q)q²).

Inserting the expansion of 1/ε(q) gives

V(q) = −e²/(ε₀εq²) − e²d²/(ε₀ε).

The first term transforms back to V_C(r). The second does not depend on q, and the transform of a constant is that constant times δ(r). Hence

δV(r) = −(e²d²/(ε₀ε)) δ(r).

Step A2. Degenerate levels. All states with the same n share one unperturbed energy, so first-order theory requires the matrix of δV within that set. Since δV is spherically symmetric, it is diagonal in l and m. For given n, l and m there is one state, so each shift is an expectation value:

ΔE = −(e²d²/(ε₀ε)) |ψ(0)|².

Step A3. The density at contact. Near the origin ψ varies as r^l, so ψ(0) = 0 for l > 0 and those levels do not move. For l = 0 the normalised radial function is

R_n0(r) = 2 n^(−5/2) a^(−3/2) exp(−r/(na)) L(2r/(na)),

where L is the associated Laguerre polynomial of degree n − 1 and upper index 1. Its value at zero is n, so R_n0(0) = 2/(na)^(3/2). With the angular factor 1/(4π),

|ψ_nS(0)|² = 1/(πn³a³).

Step A4. The shift. The definition of Ry gives e²/(ε₀ε) = 8πa Ry. Therefore

ΔE(nS) = −8πa Ry d² · 1/(πn³a³) = −8 Ry (d/a)²/n³.

Derivation B: screening charge and quantum defect

This route works in real space. It uses neither a delta function as perturbation nor the normalised wave functions.

Step B1. The charge around the hole. Place the hole at the origin and let ρ(r) be its charge density plus the polarisation charge it induces. Take ρ to be spherical, with a radial profile that is fixed in units of a length b and falls off exponentially. Linear response gives ρ(q) = e/ε(q). For a spherical density,

ρ(q) = ∫ρ d³r − (q²/6) ∫ρr² d³r + …

Comparison with (e/ε)(1 + d²q²) yields

∫ρ d³r = e/ε,  ∫ρr² d³r = −6ed²/ε.

Step B2. The volume integral of the extra potential. The electron's potential energy V obeys Poisson's equation, ∇²V = eρ/ε₀. Define U = V − V_C. Outside the cloud the enclosed charge is e/ε, so U vanishes there. Because ∇²r² = 6, Green's theorem gives

J = ∫U d³r = (1/6) ∫r²∇²U d³r = (e/(6ε₀)) ∫ρr² d³r = −e²d²/(ε₀ε).

The point charge contained in V_C drops out of the third expression because r² is zero at its position.

Step B3. The wave function inside the cloud. Write u(r) = rR(r) for an S state, and let b ≪ a at fixed ε. Let f and g be the solutions of the radial equation with V_C alone at the energy E that start as

f(r) = r − r²/a + …,  g(r) = 1 − (2r/a) ln(r/a) + …,

where g has no term linear in r. The combination f′g − fg′ does not depend on r and equals 1, its value at r → 0. To first order in U, the solution with u(0) = 0 and u′(0) = 1 is therefore

u(r) = f(r) + (2μ/ħ²) ∫₀^r [f(r)g(s) − g(r)f(s)] U(s) f(s) ds.

Beyond the cloud the integrals over s no longer depend on r. Within them s is of order b, so f(s) and g(s) may be replaced by s and 1 as b/a → 0. This gives

u(r) = C f(r) − g(r) (2μ/ħ²) ∫₀^∞ s²U(s) ds,  C = 1 + (2μ/ħ²) ∫₀^∞ sU(s) ds.

The integral of s²U equals J/(4π). Since C − 1 is of first order in U, dividing by C changes the coefficient of g in second order. Thus u is proportional to f + λg, with

λ = −μJ/(2πħ²) = μe²d²/(2πħ²ε₀ε) = 2d²/a.

Step B4. The wave function outside the cloud. Write the energy as E = −Ry/ν², where ν need not be an integer, and set x = 2r/(νa). The solution of the Coulomb radial equation that decays at large r is x exp(−x/2) U_T(1 − ν, 2, x), where U_T is Tricomi's confluent hypergeometric function. Its known expansion at small x makes u proportional to

1 − x/2 − νx [ln x + ψ_d(1 − ν) + 2γ − 1] + …,

where ψ_d is the digamma function and γ is Euler's constant. Now set ν = n − δ with small δ. The digamma function has a pole there:

ψ_d(1 − n + δ) = −1/δ + terms that stay finite.

The pole term contributes νx/δ = 2r/(aδ). Outside the cloud u is a combination of the same f and g as in step B3. The value 1 at r = 0 fixes the coefficient of g as 1, and the term linear in r fixes that of f as 2/(aδ) plus terms that stay finite as δ → 0. Multiplying by aδ/2 gives, to first order in δ,

u ∝ f + (aδ/2) g,

since the finite terms change the coefficient of f by a relative amount of order δ, and dividing by that coefficient changes the coefficient of g in second order.

Step B5. Matching. The two combinations of f and g agree if aδ/2 = λ, so the quantum defect is

δ = 2λ/a = 4(d/a)².

It is the same for all n at this order. Expanding the energy,

E = −Ry/(n − δ)² = −Ry/n² − 2 Ry δ/n³ + …,

and the linear term is −8 Ry (d/a)²/n³, as in derivation A.

Step B6. States with l > 0. The regular solution at small r is now r^(l+1), and the cloud adds a part proportional to r^(−l). To first order in U its coefficient is

−(2μ/ħ²)/(2l + 1) · ∫₀^∞ s^(2l+2) U(s) ds.

For a fixed profile this integral scales as b^(2l) times the integral of s²U. In units of a, the admixture is therefore of order (d/a)²(b/a)^(2l). It is smaller than the S-state term by a factor of order (b/a)^(2l), so at the order kept here the l > 0 levels stay in place.

A definite cloud

Let the polarisation charge have the density

−e(1 − 1/ε) exp(−r/b)/(4πb²r).

Its integral is −e(1 − 1/ε), which leaves the total charge e/ε. The second moment is −6e(1 − 1/ε)b², so

d² = (ε − 1)b²,  U(r) = −(e²/(4πε₀εr)) (ε − 1) exp(−r/b).

Averaging this U over the unperturbed 1S state, whose density is exp(−2r/a)/(πa³), gives

ΔE(1S) = −8 Ry (d/a)²/(1 + 2b/a)².

The contact result is recovered for b/a → 0. The constant C of step B3 becomes C = 1 − 2(ε − 1)b/a, so first order in U requires 2(ε − 1)b/a ≪ 1.

Numbers for a model exciton

The model takes the static dielectric constant of Cu₂O, ε = 7.5 (compiled value, Kavoulakis 1997, temperature not stated), and an assumed Ry of 90 meV. The Bohr radius is then a = 10.7 Å. With an assumed screening length d = 0.5 Å the quantum defect is δ = 0.00879, and the contact formula lowers the S levels by

n = 1:  1.58 meV
n = 2:  0.198 meV
n = 3:  0.0586 meV

For the exponential cloud this d means b = 0.196 Å and 2(ε − 1)b/a = 0.239. The finite radius reduces the first-order lowering of 1S to 1.47 meV.

The formula can also be inverted. Suppose the 1S binding energy is B = 150 meV, again an assumed value, with the same Ry. The linear formula gives

d = a √((B − Ry)/(8 Ry)) = 3.08 Å,

whereas B = Ry/(1 − δ)² with δ = 4(d/a)² gives

d = (a/2) √(1 − √(Ry/B)) = 2.53 Å.

Both lengths are below the lattice constant of Cu₂O, 4.27014 Å at 300 K (compiled value, Rimmer 2014). They differ because the second expression keeps higher powers of δ. For the exponential cloud the parameter 2(ε − 1)b/a = 2(d/a)√(ε − 1) is 1.47 for the first length and 1.21 for the second. Both values exceed 1, which violates the condition for first order in U. With this cloud, neither inversion determines d.

What each route assumes

Both routes assume isotropic parabolic bands, static linear screening that depends on r alone, no exchange, and a correction taken to first order.

Derivation A assumes in addition that
- the expansion of 1/ε(q) may be cut after q² when it is averaged over the exciton state;
- the unperturbed states are the hydrogen-like ones, whose density at r = 0 sets the shift.

Derivation B assumes in addition that
- the screening charge is spherical, with an exponentially decaying profile of radius b ≪ a;
- the extra potential changes the slope of u inside the cloud by a small fraction, |C − 1| ≪ 1;
- the quantum defect is small, δ ≪ 1.

The factor 1/n³ has a different origin in each route. In A it is the contact density of the nS state; in B it is the derivative of −Ry/ν² with respect to ν, at a quantum defect that does not depend on n.